# How phonons bind pairs despite Coulomb repulsion: the Morel–Anderson pseudopotential

**Q.** In tunnelling I see phonon structure, so I accept that phonons bind the pairs. But the screened Coulomb repulsion between two electrons is no weaker than the phonon attraction. How can the sum bind anything?

**A.** The two do not simply add, because they act over different ranges of energy. Take $\hbar=k_B=1$ and energies in meV, the natural scale of phonons and gaps. Let the band have a constant density of states $N_0$ per spin for $|\xi|<E_F$, with $\xi$ measured from the chemical potential, and let pairs $(\mathbf k\uparrow,-\mathbf k\downarrow)$ scatter with the isotropic amplitude

$$N_0V(\xi,\xi')=-\lambda\,\theta(\omega_D-|\xi|)\,\theta(\omega_D-|\xi'|)+\mu ,\qquad \lambda,\mu>0,\quad \omega_D<E_F .$$

The attraction lives in a thin shell, the repulsion in the whole band. In mean field, with $b_k=\langle c_{-k\downarrow}c_{k\uparrow}\rangle$ and a real gap $\Delta_k=-\sum_{k'}V_{kk'}b_{k'}$, each pair of orbitals has the Hamiltonian $\xi(n_\uparrow+n_\downarrow)-\Delta\,(c^\dagger_{k\uparrow}c^\dagger_{-k\downarrow}+\text{h.c.})$. The two singly occupied states have energy $\xi$. The empty and doubly occupied states mix through a matrix with diagonal $0,\,2\xi$ and off-diagonal $-\Delta$, whose eigenvalues are $\xi\pm E$, $E=\sqrt{\xi^2+\Delta^2}$. The free energy is therefore $\xi-T\ln[2+2\cosh(E/T)]$. Its derivative with respect to $\Delta$ is $-(\Delta/E)\tanh(E/2T)$, by $\sinh x/(1+\cosh x)=\tanh(x/2)$, and it also equals $\langle\partial H/\partial\Delta\rangle=-2b$. So $b=\Delta\tanh(E/2T)/2E$ and

$$\Delta(\xi)=-\int_{-E_F}^{E_F}d\xi'\,N_0V(\xi,\xi')\,\Delta(\xi')\,\frac{\tanh(E'/2T)}{2E'} .$$

The right side depends on $\xi$ only through the step function, so $\Delta$ takes two values: $\Delta_1$ for $|\xi|<\omega_D$ and $\Delta_2$ above. The integrand is even in $\xi'$, which cancels the 2 in $2E'$. Define

$$K_1=\int_0^{\omega_D}\!d\xi\,\frac{\tanh(E/2T)}{E},\qquad K_2=\int_{\omega_D}^{E_F}\!d\xi\,\frac{\tanh(E/2T)}{E},$$

with $\Delta_1$ inside $E$ for $K_1$ and $\Delta_2$ for $K_2$; both are positive. Then

$$\Delta_1=(\lambda-\mu)K_1\Delta_1-\mu K_2\Delta_2,\qquad \Delta_2=-\mu K_1\Delta_1-\mu K_2\Delta_2 .$$

Collecting $\Delta_2$ in the second equation gives $\Delta_2(1+\mu K_2)=-\mu K_1\Delta_1$, that is

$$\Delta_2=-\mu^*K_1\Delta_1,\qquad \mu^*=\frac{\mu}{1+\mu K_2}.$$

Subtracting the second equation from the first removes every $\mu$ term: $\Delta_1-\Delta_2=\lambda K_1\Delta_1$. Inserting $\Delta_2$ and dividing by $\Delta_1\neq0$ gives $1+\mu^*K_1=\lambda K_1$, so

$$1=(\lambda-\mu^*)K_1,\qquad \frac{\Delta_2}{\Delta_1}=-\mu^*K_1=-\frac{\mu^*}{\lambda-\mu^*}<0 .$$

The attraction competes with $\mu^*$, which is smaller than $\mu$, and the gap has the opposite sign above $\omega_D$.

**Q.** Your $\mu^*$ contains an integral. What is it in terms of quantities I can estimate?

**A.** At $T_c$ the gap vanishes and $E=|\xi|$. Write $\tanh=1-(1-\tanh)$ in $K_2$. The 1 gives $L=\ln(E_F/\omega_D)$. For the rest, $1-\tanh(\xi/2T)=2/(e^{\xi/T}+1)<2e^{-\xi/T}$ and $1/\xi<1/\omega_D$, so $K_2=L-\delta'$ with $0<\delta'<2(T/\omega_D)e^{-\omega_D/T}$. For $T_c\ll\omega_D$ this yields the Morel–Anderson pseudopotential

$$\mu^*=\frac{\mu}{1+\mu\ln(E_F/\omega_D)},\qquad \frac1{\mu^*}=\frac1\mu+L .$$

The second form shows $\mu^*<1/L$ for every $\mu$ in this model.

For $K_1$ use the partial fractions $\tanh z/z=\sum_{n\ge0}2/[z^2+\pi^2(n+\tfrac12)^2]$. With $z=\xi/2T$ and $\omega_n=\pi T(2n+1)$ they read $\tanh(\xi/2T)/\xi=4T\sum_{n\ge0}(\omega_n^2+\xi^2)^{-1}$, and integration up to $W$ gives

$$\int_0^W d\xi\,\frac{\tanh(\xi/2T)}{\xi}=4T\sum_{n\ge0}\frac{\arctan(W/\omega_n)}{\omega_n}.$$

Split the sum at $\omega_c=2\pi TN$ with $T\ll\omega_c\ll W$. Below $\omega_c$ the arctangent is $\pi/2$ up to $O(\omega_c/W)$, leaving $\sum_{n<N}2/(2n+1)=2H_{2N}-H_N$, where $H_N=\sum_{j\le N}1/j\to\ln N+\gamma$. This tends to $\ln 4N+\gamma=\ln(2e^\gamma\omega_c/\pi T)$. Above $\omega_c$ the sum becomes $\int d\omega/2\pi T$, and $u=W/\omega$ turns it into $(2/\pi)\,\mathrm{Ti}_2(W/\omega_c)$, with $\mathrm{Ti}_2(x)=\int_0^x du\,\arctan(u)/u$. Using $\arctan u=\pi/2-\arctan(1/u)$ on $1<u<x$ and then $v=1/u$,

$$\mathrm{Ti}_2(x)=\mathrm{Ti}_2(1)+\tfrac\pi2\ln x-[\mathrm{Ti}_2(1)-\mathrm{Ti}_2(1/x)]=\tfrac\pi2\ln x+\mathrm{Ti}_2(1/x),$$

and $\mathrm{Ti}_2(y)\approx y$ for small $y$. The two parts add to $\ln(2e^\gamma W/\pi T)$ as $W\to\infty$. Subtract the range from $\omega_D$ to $W$, which is $\ln(W/\omega_D)-\delta$ with $\delta=\int_{\omega_D}^\infty d\xi\,(1-\tanh)/\xi$ under the same bound as $\delta'$. Then $K_1=\ln(2e^\gamma\omega_D/\pi T)+\delta$, and $K_1=1/(\lambda-\mu^*)$ gives

$$T_c=\frac{2e^\gamma}{\pi}\,\omega_D\,e^{-1/(\lambda-\mu^*)} .$$

At $T=0$, $\tanh=1$ and $K_1=\operatorname{arsinh}(\omega_D/\Delta_1)$, so $\Delta_1=\omega_D/\sinh[1/(\lambda-\mu^*)]$. Also $K_2=\operatorname{arsinh}(E_F/|\Delta_2|)-\operatorname{arsinh}(\omega_D/|\Delta_2|)$. For large $x$, $\operatorname{arsinh}x=\ln(x+\sqrt{x^2+1})\approx\ln[2x(1+1/4x^2)]\approx\ln2x+1/4x^2$, so $K_2\approx L-\tfrac14\Delta_2^2(\omega_D^{-2}-E_F^{-2})$. The logarithm is the leading form of $K_2$, with a power-law correction at $T=0$ and an exponentially small one at $T_c$.

**Q.** Show me a case where the bare repulsion is the stronger one.

**A.** Take round model values $\omega_D=25$ meV, $E_F=5000$ meV, $\lambda=0.4$, $\mu=0.6$. Then $L=\ln200=5.2983$, $\mu L=3.1790$, $\mu^*=0.6/4.1790=0.14358$, below the bound $1/L=0.1887$. Next $\lambda-\mu^*=0.25642$ and $K_1=3.8998$. With $2e^\gamma/\pi=1.13387$,

$$T_c=1.13387\times25\times e^{-3.8998}=0.574\ \text{meV}=6.66\ \text{K},$$

where $\delta$ and $\delta'$ are below $5.6\times10^{-21}$. The gap ratio is $-0.14358/0.25642=-0.560$. At $T=0$, $\Delta_1=25/\sinh(3.8998)=1.01273$ meV. Damped iteration of the nonlinear integral equation on a Gauss–Legendre grid in $\xi$, started from a constant positive gap, converges to $\Delta_1=1.01269$ meV and $\Delta_2=-0.567$ meV. The small difference follows from $\delta K_2=K_2-L=-1.29\times10^{-4}$: since $\delta\mu^*=-\mu^{*2}\delta K_2$ and $\delta\ln\Delta_1\approx-\delta\mu^*/(\lambda-\mu^*)^2$, the relative shift of $\Delta_1$ is $(\Delta_2/\Delta_1)^2\delta K_2\approx-4\times10^{-5}$. The ratio $2\Delta_1/T_c=3.529$ is close to the weak-coupling limit $4/1.13387=3.528$, obtained from $\sinh x\to e^x/2$.

At the same $\lambda$, $\mu=0$ gives $T_c=2.33$ meV. For $\mu=0.3$, $1$ and $50$, $\mu^*=0.1159$, $0.1588$, $0.1880$ and $T_c=0.840$, $0.449$, $0.253$ meV. Repulsion costs a factor of four at $\mu=0.6$ and a factor of nine at $\mu=50$, where $\mu^*$ is already close to its bound $1/L$ and further growth of $\mu$ changes little.

**Q.** I follow the algebra, but why does a negative gap far from the Fermi surface help?

**A.** The constant $\mu$ is a contact interaction, so it multiplies only the amplitude for the two electrons to be at the same point at the same time, $F=N_0^{-1}\sum_kb_k=K_1\Delta_1+K_2\Delta_2$. In these terms the equations read $\Delta_2=-\mu F$ and $\Delta_1=\lambda K_1\Delta_1-\mu F$. Putting the first into the definition gives $F=K_1\Delta_1-\mu K_2F$, so

$$F=\frac{K_1\Delta_1}{1+\mu K_2}.$$

The attraction sees the full low-energy amplitude $K_1\Delta_1$; the repulsion sees that amplitude minus what the upper shell cancels. In the example, in units of $\Delta_1$ at $T_c$, the lower shell gives $3.900$, the upper $5.2983\times(-0.55991)=-2.967$, and $F=0.933$, a fraction $1/4.179=0.239$. As $\mu\to\infty$, $F\to0$ while $\mu F$ stays finite: the pair wave function vanishes at contact, as a two-body wave function does at a hard core. Each decade of $\xi$ contributes equally to $\int d\xi/\xi$, so the capacity to cancel grows as the logarithm of the ratio of scales. If $\omega_D=E_F$ there is no upper shell, $K_2=0$, and $1=(\lambda-\mu)K_1$ has no solution for $\lambda<\mu$.

**Q.** $K_1$ grows without limit as I cool. Does any $\lambda$ eventually win?

**A.** No. The linearized equations define a matrix acting on $(\Delta_1,\Delta_2)$, and $T_c$ is where its largest eigenvalue $\rho$ reaches 1. Dividing the eigenvalue equation by $\rho$ gives the gap equation with $\lambda/\rho$ and $\mu/\rho$, so

$$\frac1{K_1}=\frac\lambda\rho-\frac{\mu}{\rho+\mu K_2}.$$

For $\rho>0$, positivity of the left side requires $\lambda(\rho+\mu K_2)>\mu\rho$. For $\lambda<\mu$, and with $K_2<L$, this means $\rho<\rho_\infty=\lambda\mu L/(\mu-\lambda)$, the value approached as $1/K_1\to0$. Now $\rho_\infty\le1$ is $\lambda(1+\mu L)\le\mu$, which is $\lambda\le\mu^*$. In that case $\rho$ never reaches 1. For $\lambda>\mu^*$, $1/K_1$ falls to zero on cooling and meets $\lambda-\mu^*$. With $\lambda=0.9\mu^*=0.1292$, $\rho_\infty=0.873$; diagonalizing the kernel on the grid gives $\rho=0.418$, $0.556$, $0.629$ at $T/\omega_D=10^{-3},10^{-6},10^{-9}$. The approach is slow because $1/K_1$ falls only as $1/\ln(\omega_D/T)$.

**Q.** With $\mu L=3.2$ this cannot be perturbation theory. And my band has no edge at exactly $E_F$.

**A.** Iterating the equation for $\Delta_2$ gives $-K_1\Delta_1\,(\mu-\mu L\mu+\mu L\mu L\mu-\dots)$: repeated scattering of the pair through the upper shell. This ladder is the series of the T-matrix equation $\Gamma=\mu-\mu L\Gamma$, whose solution is $\mu^*$. The series diverges for $\mu L>1$, but the linear equation was solved without expanding, and $1+\mu L$ never vanishes. The shell can also be removed in pieces. Lowering the Coulomb cutoff to $\Lambda$ gives $1/\mu(\Lambda)=1/\mu+\ell$ with $\ell=\ln(E_F/\Lambda)$, or $d\mu/d\ell=-\mu^2$ on differentiation. Removing the rest adds $\ln(\Lambda/\omega_D)$ and restores $1/\mu+L$. For $\Lambda=250$ meV, $\mu(\Lambda)=1/(1/0.6+\ln20)=0.2145$ gives the same $T_c=0.574$ meV. A value of $\mu^*$ means nothing without its cutoff.

What is exact here is the solution of the mean-field equation with a static $\mu$. Vertex corrections, crossed diagrams and the frequency dependence of screening are left out, and nothing makes them small when $\mu$ is of order one or larger. The saturation at $1/L$ is a property of the ladder sum.

As for the edge, "$E_F$" stands for an electronic cutoff. For a flat band from $-E_-$ to $E_+$, at fixed chemical potential, $K_2=\int d\xi/2|\xi|=\tfrac12\ln(E_-/\omega_D)+\tfrac12\ln(E_+/\omega_D)=\ln(\sqrt{E_-E_+}/\omega_D)$. Edges at 2000 and 8000 meV act as 4000 meV and give $\mu^*=0.1483$, $T_c=0.533$ meV, 7% below the symmetric case. When both edges approach $\omega_D$, as in a narrow band, the logarithm is small and $\mu^*\to\mu$. At low carrier density in a wide band only one edge comes close. For $E_-=\omega_D$ half the logarithm remains, $K_2=\tfrac12\ln(E_+/\omega_D)$: edges at 25 and 9975 meV give $\mu^*=0.2145$, still well below $\mu=0.6$. This half logarithm belongs to the constant density of states; one growing as $\sqrt{\xi+E_-}$, normalized at the chemical potential, gives $K_2\approx19$ for the same edges. In a real dilute metal the screened repulsion is also neither static nor of contact form, and phonon and electron scales are not separated, so these numbers describe the model only.

**Q.** Does any of this show in a measurement?

**A.** The dependence of $T_c$ on the ionic mass $M$ carries it. Assume $\omega_D\propto M^{-1/2}$ with $\lambda$, $\mu$ and $E_F$ fixed. From $d(1/\mu^*)=dL=-d\ln\omega_D$ follows $d\mu^*=\mu^{*2}\,d\ln\omega_D$. From $\ln T_c=\ln\omega_D-1/(\lambda-\mu^*)+\text{const}$ follows $d\ln T_c=d\ln\omega_D-d\mu^*/(\lambda-\mu^*)^2$. Hence

$$\alpha=-\frac{d\ln T_c}{d\ln M}=\frac12\left[1-\frac{\mu^{*2}}{(\lambda-\mu^*)^2}\right]=\frac12\left[1-\left(\frac{\Delta_2}{\Delta_1}\right)^2\right].$$

A higher $\omega_D$ raises the prefactor but shortens the logarithm. In the example $\alpha=\tfrac12(1-0.5599^2)=0.343$.

**Q.** You have not used time once. Where is the retardation?

**A.** The step in $\xi$ only imitates it, and the jump exactly at $\omega_D$ is an artefact. A real phonon interaction depends on the frequency transferred. An Einstein mode $\Omega$ with coupling $g_0$ has the propagator $-2\Omega/(\Omega^2+\nu^2)$, so

$$N_0V_{nm}=\mu-\lambda(n-m),\qquad \lambda(n-m)=\frac{\lambda\Omega^2}{\Omega^2+(\omega_n-\omega_m)^2},\qquad\lambda=\frac{2N_0g_0^2}{\Omega}.$$

For $T\ll\Omega$ the transform $\int(d\nu/2\pi)e^{-i\nu\tau}$ turns the attraction into $(\lambda\Omega/2)e^{-\Omega|\tau|}$ in imaginary time and the repulsion into $\mu\,\delta(\tau)$. The lattice responds over a time $1/\Omega$; the repulsion is instantaneous.

In Eliashberg theory phonon vertex corrections are dropped, which requires $\Omega\ll E_F$. With Pauli matrices $\tau_i$ in particle–hole space, $G_m=[i\tilde\omega_m-\xi\tau_3-\phi_m\tau_1]^{-1}=-(i\tilde\omega_m+\xi\tau_3+\phi_m\tau_1)/(\tilde\omega_m^2+\xi^2+\phi_m^2)$, and the self-energy $\Sigma_n=i(\omega_n-\tilde\omega_n)+\phi_n\tau_1$ equals $-T\sum_m\int d\xi\,N_0V_{nm}\tau_3G_m\tau_3$. Since $\tau_3\tau_1\tau_3=-\tau_1$, this is $T\sum_m\int d\xi\,N_0V_{nm}(i\tilde\omega_m+\xi\tau_3-\phi_m\tau_1)/(\tilde\omega_m^2+\xi^2)$ at $T_c$, where $\phi^2$ drops. The $\tau_3$ part is odd in $\xi$ and vanishes. The $\mu$ term of the unit-matrix part is odd in $\omega_m$ and vanishes. With $g_m=\int_{-E_F}^{E_F}d\xi/(\tilde\omega_m^2+\xi^2)=2\arctan(E_F/|\tilde\omega_m|)/|\tilde\omega_m|$,

$$\phi_n=T\sum_m[\lambda(n-m)-\mu]\,g_m\phi_m,\qquad \tilde\omega_n=\omega_n+T\sum_m\lambda(n-m)\,\tilde\omega_mg_m .$$

The gap is $\Delta_n=\phi_n/Z_n$, $Z_n=\tilde\omega_n/\omega_n$. For a static $V$ the partial fractions above turn the first equation into the linearized gap equation we began with, which fixes the sign.

The repulsion again multiplies only the equal-time amplitude $F=T\sum_mg_m\phi_m$. Consider $\omega_n\gg\Omega$. The Lorentzian picks $\omega_m$ within $\Omega$ of $\omega_n$, with weight $T\sum_m\lambda(n-m)\to\int(d\nu/2\pi)\,\lambda\Omega^2/(\Omega^2+\nu^2)=\lambda\Omega/2$. Let $a_n=\lambda\Omega g_n/2$. Up to relative terms of order $\Omega^2/\omega_n^2$, times at most a logarithm of $\omega_n/\Omega$, from the Lorentzian tail, $\phi_n=a_n\phi_n-\mu F$ and $\tilde\omega_n=\omega_n+a_n\tilde\omega_n$. So $\omega_n/\tilde\omega_n=1-a_n$ and

$$\Delta_n=\phi_n(1-a_n)=-\mu F\equiv\Delta_\infty .$$

The gap has a plateau, and a node is forced: a $\phi$ positive everywhere would make $F>0$ and $\Delta_\infty<0$, a contradiction. For $\mu=0$ all kernel elements are positive and the Perron–Frobenius theorem makes the leading solution nodeless.

Now split $F$ at $\omega_c=2\pi TN\gg\Omega$. Above it $g_m\phi_m=2\arctan(E_F/|\tilde\omega_m|)\,\Delta_\infty/|\omega_m|$, because $\phi/\tilde\omega=\Delta/\omega$. The shift $\tilde\omega-\omega$ is of order $\lambda\Omega$ and affects the arctangent at order $\Omega/E_F$. Both signs of frequency together give $F=F_<+L_c\Delta_\infty$, where $L_c$ is the upper sum evaluated earlier with $W=E_F$:

$$L_c=\ln\frac{E_F}{\omega_c}+\frac2\pi\,\mathrm{Ti}_2\!\left(\frac{\omega_c}{E_F}\right),\qquad \Delta_\infty=-\frac{\mu}{1+\mu L_c}F_< .$$

The last relation solves $\Delta_\infty=-\mu(F_<+L_c\Delta_\infty)$. It is the same pseudopotential, now with the logarithm running over frequency. Negative high-frequency components cancel $F$ at $\tau=0$, where $\mu$ acts, while the weight $e^{-\Omega|\tau|}$, whose transform falls as $\Omega^2/\omega^2$, filters them out of the low-frequency attraction. If the low-frequency equations use the wide-band form $g_m=\pi/|\tilde\omega_m|$, $F_<$ gains, up to terms of order $\Omega/E_F$, the sum $4T\sum_{\omega_m<\omega_c}\Delta_m\arctan(\omega_m/E_F)/\omega_m$. Replacing $\Delta_m$ by $\Delta_\infty$ turns this into $(2/\pi)\mathrm{Ti}_2(\omega_c/E_F)\Delta_\infty$, the second term of $L_c$. The frequencies below a few $\Omega$, where $\Delta_m$ differs from $\Delta_\infty$, leave a remainder of order $\Omega/E_F$; in the example below the sum reaches about half of this term at $\omega_c\approx10\,\Omega$ and three quarters at $20\,\Omega$. Up to terms of order $\Omega/E_F$, and of order $(\Omega/\omega_c)^2$, times at most a logarithm of $\omega_c/\Omega$, from cutting the Lorentzian tail at $\omega_c$, the wide-band equations therefore go with the plain $\mu^*(\omega_c)=\mu/[1+\mu\ln(E_F/\omega_c)]$.

**Q.** How well does that work, and where does the gap cross zero?

**A.** Take $\Omega=25$ meV, $E_F=5000$ meV, $\lambda=0.8$, $\mu=1.0$. The full equations were solved with all frequencies up to $29.5\,E_F$, by iteration for $\tilde\omega_n$ and Lanczos diagonalization for $\phi_n$. The largest eigenvalue reaches 1 at $T_c=0.717$ meV $=8.3$ K. At the lowest frequency $Z_0=1.794$, near the wide-band value $1+\lambda$: there $\tilde\omega_0-\omega_0=\pi T\sum_m\lambda(m)\,\mathrm{sgn}\,\omega_m$, and all terms cancel in pairs except $\lambda(0)=\lambda$. Interpolated linearly between Matsubara points, $\Delta/\Delta_0$ is $0.448$, $-0.106$, $-0.568$, $-0.675$, $-0.680$ at $\omega/\Omega=1,2,5,20,200$. The third decimal depends on the truncation: with the frequencies beyond $29.5\,E_F$ restored these values move by up to $0.003$, to $0.449$, $-0.104$, $-0.565$, $-0.672$, $-0.677$, and $T_c$ becomes $8.4$ K, while $Z_0$ and the node keep the digits given. It crosses zero once, smoothly, at $44$ meV $=1.75\,\Omega$. That the scale is $\Omega$ follows from the width of the Lorentzian; the factor 1.75 is a numerical result for these parameters. It lies on the imaginary axis and is not the bias at which a tunnelling feature appears.

For the cut-off equations, $\omega_c=247.8$ meV gives $\ln(E_F/\omega_c)=3.005$, $L_c=3.005+(2/\pi)(247.8/5000)=3.036$ and $\mu^*=1/4.005=0.250$; $\omega_c=500.1$ meV gives $2.302$, $L_c=2.366$ and $\mu^*=1/3.302=0.303$. Diagonalizing the wide-band kernel below $\omega_c$ yields $T_c=0.7201$ and $0.7165$ meV, which are 0.4% above and 0.1% below the computed full-band value. That reference omits the part $(2/\pi)/29.5=0.022$ of the logarithm beyond the highest frequency kept. Folding that part into $\mu$ as a constant-gap tail raises the full-band $T_c$ by about 0.5%, to $0.721$ meV. Against this value the two cut-off results lie about 0.1% and 0.6% below, so the agreement is at the level of a few tenths of a percent. Two errors contribute. Raising $\omega_c$ further in the wide-band equations, with $\mu^*(\omega_c)$ following, removes the error of the cut and leads to $T_c=0.716$ meV. This is 0.7% below the full-band value, or $1.4\,\Omega/E_F$. The coefficient drifts slowly with the bandwidth: with $\mu$ adjusted to keep the same wide-band limit, it is $1.5$ at $E_F=2500$ meV and $1.3$ at $10000$ meV. Relative to this limit, the cut at $\omega_c$ raises $T_c$ by 0.6% and 0.1% for the two cutoffs. The two errors have opposite signs and partly cancel, which is why the lower cutoff looks better. Two different $\mu^*$, each with its own cutoff, describe the same metal. The plateau formula, with $F_<$ from the full solution and $L_c$ reduced by the part $(2/\pi)/29.5$ beyond the highest frequency kept, gives $-0.676$ and $-0.678$, within 0.6% of the value $-0.680$ at $\omega=E_F$. Cutting at $\omega_c$ while keeping the bare $\mu=1$ discards the cancelling frequencies: the eigenvalue at $0.717$ meV drops to $0.70$ and $0.80$ for the two cutoffs, and there is no pairing at that temperature.
